# Magnon-Phonon Exchange and Apparent Conductivity When Phonons Alone Receive Heat

## Result and conventions

A slab occupies $-L/2<x<L/2$ and carries a steady heat flux $Q$ along $+x$, so its hot face is at $x=-L/2$. Phonons have temperature $T_p(x)$ and conductivity $k_p$; magnons have temperature $T_m(x)$ and conductivity $k_m$. Let $k_t=k_p+k_m$. Heat passes from phonons to magnons at the rate $g(T_p-T_m)$ per unit volume, with $g>0$.

If heat enters and leaves only through the phonons, the conductivity inferred from the phonon temperature drop across the whole slab,

$$k_{\rm app}=\frac{QL}{T_p(-L/2)-T_p(L/2)},$$

is

$$\boxed{k_{\rm app}=\frac{k_t}{1+\dfrac{k_m}{k_p}\,\dfrac{2\ell}{L}\tanh\dfrac{L}{2\ell}}},\qquad \frac1{\ell^2}=g\left(\frac1{k_p}+\frac1{k_m}\right).\tag{1}$$

The length $\ell$ is the coupled relaxation length. The tanh enters the apparent resistance, and its argument is half the slab length over $\ell$.

The assumptions are one-dimensional steady flow, Fourier's law for each carrier, a single temperature for all magnons at each point, and constant $k_p$, $k_m$ and $g$. The drop in (1) is taken inside the slab and leaves out contact resistance.

## The two energy balances

The fluxes are $q_p=-k_pT_p'$ and $q_m=-k_mT_m'$, where a prime means $d/dx$. In the steady state, the phonon flux falls by what phonons give to magnons, and the magnon flux grows by the same amount:

$$q_p'=-g(T_p-T_m),\qquad q_m'=+g(T_p-T_m).$$

Inserting Fourier's law gives

$$k_pT_p''=g(T_p-T_m),\qquad k_mT_m''=-g(T_p-T_m).\tag{2}$$

The sum of the two flux equations is $(q_p+q_m)'=0$, so the total flux $Q=-k_pT_p'-k_mT_m'$ is the same at every $x$.

Two combinations separate the problem:

$$\bar T=\frac{k_pT_p+k_mT_m}{k_t},\qquad \theta=T_p-T_m.$$

The constant total flux says $k_t\bar T'=-Q$. With the zero of temperature at the middle of the slab,

$$\bar T=-\frac{Qx}{k_t}.$$

Dividing the equations in (2) by $k_p$ and $k_m$ and subtracting gives

$$\theta''=g\left(\frac1{k_p}+\frac1{k_m}\right)\theta=\frac{\theta}{\ell^2}.$$

## End conditions and profiles

At both faces the phonons carry all the heat, so $-k_pT_p'=Q$ and $T_m'=0$. Therefore

$$\theta'(\pm L/2)=-\frac{Q}{k_p}.$$

The general solution is $\theta=A\sinh(x/\ell)+B\cosh(x/\ell)$. Its slope is $(A/\ell)\cosh(x/\ell)+(B/\ell)\sinh(x/\ell)$. The slopes at the two faces are equal, while the second term is odd in $x$, so $B=0$. The value of the slope then fixes $A$:

$$\theta=-\frac{Q\ell}{k_p}\,\frac{\sinh(x/\ell)}{\cosh(L/2\ell)}.\tag{3}$$

At the hot face $x$ is negative and $\theta$ is positive: phonons are hotter than magnons, and they pass heat to them. At the cold face the transfer is reversed.

To recover the two temperatures, put $T_m=T_p-\theta$ into the definition of $\bar T$. This gives $\bar T=T_p-(k_m/k_t)\theta$, hence

$$T_p=\bar T+\frac{k_m}{k_t}\theta,\qquad T_m=\bar T-\frac{k_p}{k_t}\theta.\tag{4}$$

The phonon drop across the slab is

$$T_p(-L/2)-T_p(L/2)=\frac{QL}{k_t}+\frac{k_m}{k_t}\,\frac{2Q\ell}{k_p}\tanh\frac{L}{2\ell}.$$

Dividing by $Q$ gives the resistance of unit area,

$$\frac{L}{k_{\rm app}}=\frac{L}{k_t}+\frac{2k_m\ell}{k_pk_t}\tanh\frac{L}{2\ell}.\tag{5}$$

Multiplying by $k_t/L$ and inverting gives (1). The first term of (5) is the resistance of two carriers in parallel. The second is the cost of moving heat into the magnons near one face and out of them near the other.

## Short and long slabs

Let $u=L/2\ell$ and $r=k_m/k_p$, so that $1+r=k_t/k_p$ and $k_{\rm app}=k_t/[1+r(\tanh u)/u]$.

For $u\ll1$, $(\tanh u)/u\simeq1-u^2/3$. The denominator becomes

$$1+r-\frac{ru^2}{3}=\frac{k_t}{k_p}\left(1-\frac{k_m}{k_t}\frac{u^2}{3}\right),$$

because $rk_p/k_t=k_m/k_t$. To leading order in $u^2$,

$$k_{\rm app}\simeq k_p\left(1+\frac{k_m}{k_t}\frac{L^2}{12\ell^2}\right).$$

A short slab conducts almost as if it had no magnons: there is too little volume in which to hand heat over.

For $u\gg1$, $\tanh u\simeq1-2e^{-L/\ell}$, and (5) becomes

$$\frac{L}{k_{\rm app}}\simeq\frac{L}{k_t}+2R,\qquad R=\frac{k_m\ell}{k_pk_t}.\tag{6}$$

Each face now acts as if it had an extra resistance $R$. Its origin lies within a depth of order $\ell$ inside the slab.

Saturation of the tanh does not mean recovery of the full conductivity. From (6), $k_{\rm app}$ approaches $k_t$ when

$$L\gg 2\ell\,\frac{k_m}{k_p}.$$

If magnons are much the better conductors, this length is much greater than $\ell$. To reach 90 % of $k_t$ in the long-slab regime, set $1+2\ell k_m/(k_pL)=1/0.9$, which gives $L=18\,\ell k_m/k_p$.

## Why weak exchange lowers the conductivity

Write (5) in terms of $\ell$ at fixed $k_p$, $k_m$ and $L$. The only varying factor is $\ell\tanh(L/2\ell)$, whose derivative is

$$\frac{d}{d\ell}\left(\ell\tanh\frac{L}{2\ell}\right)=\tanh u-\frac{u}{\cosh^2u}=\frac{\sinh u\cosh u-u}{\cosh^2u}>0.$$

The inequality holds because $\sinh u>u$ and $\cosh u>1$ for $u>0$. Smaller $g$ means larger $\ell$, hence larger resistance and smaller $k_{\rm app}$.

The way heat enters matters as well. Suppose that magnons carry a fraction $f$ of the flux at both faces. Then $-k_pT_p'=(1-f)Q$ and $-k_mT_m'=fQ$ there, so

$$\theta'(\pm L/2)=-Q\left(\frac{1-f}{k_p}-\frac{f}{k_m}\right)=-\frac{Q}{k_p}\left(1-f\frac{k_t}{k_m}\right).$$

Only the amplitude of $\theta$ changes, and therefore

$$k_{\rm app}=\frac{k_t}{1+\dfrac{k_m}{k_p}\left(1-f\dfrac{k_t}{k_m}\right)\dfrac{2\ell}{L}\tanh\dfrac{L}{2\ell}}.\tag{7}$$

At $f=k_m/k_t$ the reduction vanishes for any $g$. Each carrier then receives the share that it carries in the interior, and no heat needs to change carrier. For $f>k_m/k_t$ the correction changes sign: $k_{\rm app}$ exceeds $k_t$, and weaker exchange raises it.

A variational form of the same physics is useful for estimating errors. Fix the end phonon temperatures, with drop $\Delta T$, and consider

$$F=\int_{-L/2}^{L/2}\left[k_pT_p'^2+k_mT_m'^2+g(T_p-T_m)^2\right]dx.$$

This is a convex quadratic functional. Making it stationary gives (2), and free variation of $T_m$ at the faces gives $T_m'=0$. The solution is therefore its minimum. Integrating the first two terms by parts and using (2) cancels the exchange term and leaves the boundary term $Q\Delta T$. Thus

$$F_{\min}=Q\,\Delta T=\frac{k_{\rm app}}{L}\,\Delta T^2.\tag{8}$$

Lowering $k_p$, $k_m$ or $g$ anywhere lowers $F$ for every trial pair of profiles, or leaves it unchanged. It therefore cannot raise $k_{\rm app}$.

## What the thermometers read

Let two phonon thermometers sit at $x=\pm d/2$, inside the slab. From (3) and (4), the drop between them is

$$\frac{Qd}{k_t}+\frac{k_m}{k_t}\frac{2Q\ell}{k_p}\frac{\sinh(d/2\ell)}{\cosh(L/2\ell)}.$$

The conductivity $Qd/(\text{drop})$ is then

$$k_{\rm inner}=\frac{k_t}{1+\dfrac{k_m}{k_p}\dfrac{2\ell}{d}\dfrac{\sinh(d/2\ell)}{\cosh(L/2\ell)}}.$$

Thermometers that read magnons at the faces find the drop $(Q/k_t)[L-2\ell\tanh(L/2\ell)]$, and so

$$k_{\rm magnon}=\frac{k_t}{1-(2\ell/L)\tanh(L/2\ell)}>k_t.$$

This excess over $k_t$ does not mean that more heat flows. The magnon temperature is flatter than the mean temperature, while the inferred conductivity uses the whole flux.

## Relaxation in time

Let $C_p$ and $C_m$ be the heat capacities per volume. For spatially uniform temperatures,

$$C_p\dot T_p=-g\theta,\qquad C_m\dot T_m=g\theta.$$

Dividing by the heat capacities and subtracting gives $\dot\theta=-\theta/\tau$, with

$$\frac1\tau=g\left(\frac1{C_p}+\frac1{C_m}\right).$$

Eliminating $g$ between this and the definition of $\ell$ gives

$$\ell^2=\tau\,\frac{k_pk_m}{k_t}\,\frac{C_p+C_m}{C_pC_m}.$$

The steady result (1) contains no heat capacity. In a long slab, $L\gg\ell$, the reduction below $k_t$ is set by the ratio of $2\ell k_m/k_p$ to $L$, as (6) shows.

## Worked example: a spin-ladder slab

Take $k_p=2$ W/(m K), $k_m=40$ W/(m K), $g=10^{15}$ W/(m³ K), $L=200$ nm and a phonon drop of 1 K about 300 K. Then

$$\ell=\left[10^{15}\left(\tfrac12+\tfrac1{40}\right)\right]^{-1/2}\,{\rm m}=43.6\ {\rm nm},\qquad \frac{L}{2\ell}=2.291,\qquad \tanh\frac{L}{2\ell}=0.980.$$

The second term in the denominator of (1) is $20\times0.980/2.291=8.55$, so

$$k_{\rm app}=\frac{42}{1+8.55}=4.40\ {\rm W/(m\,K)}.$$

This is about 10 % of $k_t$, although the tanh is within about 2 % of saturation. A numerical solution of the energy balances, with the slab divided into thin cells, also gives 4.40 W/(m K).

The flux is $2.20\times10^7$ W/m². Relative to the middle, the hot face has $T_p=+0.50$ K and $T_m=+0.03$ K. The magnon drop is only 6 % of the phonon drop, although magnons carry 76 % of the heat at the middle. The main reason is their high conductivity; that they carry little heat near the faces reduces the drop further. Phonon thermometers 100 nm apart would give 7.07 W/(m K), and magnon thermometers at the faces 73 W/(m K).

With the other inputs fixed, the length changes the result as follows.

| $L$ (nm) | $k_{\rm app}$ (W/(m K)) |
|---:|---:|
| 20 | 2.03 |
| 100 | 2.75 |
| 200 | 4.40 |
| 1000 | 15.3 |
| 10000 | 35.8 |

The 90 % length is $18\times20\,\ell=360\,\ell$, or about 15,700 nm. At fixed $L=200$ nm, reducing $g$ tenfold gives 2.32 W/(m K), while raising it tenfold gives 11.2 W/(m K).

## Magnons with a long mean free path

Fourier's law for magnons needs examination, since their mean free path $\lambda$ may be comparable with $\ell$. An estimate follows from a triplet band between the gap $\Delta=35$ meV and the top $E=200$ meV. A rung with one empty state and three triplet states has mean occupation

$$N=\frac{3e^{-\varepsilon/k_BT}}{1+3e^{-\varepsilon/k_BT}}=\frac{3}{e^{\varepsilon/k_BT}+3}.$$

Using this occupation for band states is an approximation. Each wave number contributes heat capacity times $v\lambda$ to the conductivity. For $n$ ladders per area, summing both directions and using $v\,dk=d\varepsilon/\hbar$ gives

$$k_m=\frac{n\lambda}{\pi\hbar}\int_\Delta^E\varepsilon\frac{\partial N}{\partial T}\,d\varepsilon
=\frac{n\lambda k_B^2T}{\pi\hbar}\int_{\Delta/k_BT}^{E/k_BT}\frac{3y^2e^y}{(e^y+3)^2}\,dy.$$

With $n=2.7$ nm⁻² the last integral is 3.57, and $\lambda=24$ nm. The value depends on the occupation assumed. The form $3e^{-\varepsilon/k_BT}/(1+3\langle e^{-\varepsilon/k_BT}\rangle)$, with the average taken over the band given below, yields 21 nm, and a Bose occupation yields 15 nm. In each case $\lambda$ is between a third and a little over half of $\ell$, so $\lambda\ll\ell$ cannot be invoked.

One-dimensional motion rescues the equation used above. Let right- and left-moving magnons have temperatures $T_\pm$, speed $v$ and heat capacity $C_m/2$ each. Their mean is $T_m=(T_++T_-)/2$, and their flux is $q_m=(C_mv/2)(T_+-T_-)$. Collisions relax each stream towards $T_m$ in the time $\lambda/v$, and exchange feeds both equally:

$$\pm\frac{C_mv}{2}T_\pm'=\mp\frac{C_mv}{4\lambda}(T_+-T_-)+\frac{g\theta}{2}.$$

The sum of the two equations is $q_m'=g\theta$. Their difference is

$$C_mvT_m'=-\frac{C_mv}{2\lambda}(T_+-T_-)=-\frac{q_m}{\lambda},$$

so $q_m=-C_mv\lambda T_m'$. This is Fourier's law with $k_m=C_mv\lambda$, without any condition on $\lambda/\ell$. A face that reflects magnons has $T_+=T_-$, hence $q_m=0$, as assumed. Solving the two-stream equations numerically for the example again gives 4.40 W/(m K). The argument relies on a single magnon speed, two directions of motion, exchange that feeds both streams equally, and a common magnon temperature. For a band of speeds it is an approximation, and it does not cover magnons spreading in three dimensions.

The heat capacity needs the dispersion as well. With $\varepsilon^2=\Delta^2+(E^2-\Delta^2)\cos^2(ka/2)$ and rung spacing $a=0.39$ nm, summing $\varepsilon\,\partial N/\partial T$ over the band gives $C_m=4.2\times10^4$ J/(m³ K). With a rough $C_p=3\times10^6$ J/(m³ K), $\tau=41$ ps. The magnon collision time $\lambda/v$, with $v=k_m/(C_m\lambda)$, is 0.6 ps. The two other occupations give $\tau=48$ and 74 ps, with collision times of 0.55 and 0.40 ps. Exchange is thus slow compared with the collisions that limit the magnon current.

## The real case and the neglected effects

The inputs are rough values in the regime of the ladder cuprate Ca₉La₅Cu₂₄O₄₁ near room temperature, with heat flowing along the ladders. A 200 nm slab is far thinner than the millimetre-sized crystals used for steady bulk measurements. For a 1 mm crystal with these inputs, $2\ell k_m/(k_pL)$ is about 0.002, so the reduction would be negligible. This conclusion rests on the value of $g$, which is not settled for this compound: reported magnon-phonon times differ by orders of magnitude between methods. With $\tau=4\times10^{-4}$ s the same model has $g\approx10^8$ W/(m³ K) and $\ell\approx0.14$ mm, and a 1 mm crystal would show only about 16 % of $k_t$. The numbers for the thin slab are model results, not measured values.

One assumption that may fail in a real device is that the contacts pass no heat directly to magnons. Suppose that each contact has a phonon conductance of $10^8$ W/(m² K) and a trial magnon conductance of $10^7$ W/(m² K). Magnons then receive 23.7 % of the heat at the face. Equation (7) gives

$$k_{\rm app}=\frac{42}{1+8.55\,(1-0.237\times42/40)}=5.66\ {\rm W/(m\,K)},$$

which is 29 % above the value without leakage. The magnon conductance is a trial value, so this shows sensitivity and does not predict a correction.

Contact resistance acts in the other direction if it is included in the measured drop. Without magnon leakage, the slab resistance is $4.55\times10^{-8}$ m² K/W, and two phonon contacts add $2\times10^{-8}$ m² K/W. The conductivity inferred between the contacts falls to 3.05 W/(m K). For comparison, $R=2.08\times10^{-8}$ m² K/W per face. Measuring total resistance against length only for $L\gg\ell$ does not separate $2R$ from contact resistance: without leakage, both add to the intercept, while the slope is $1/k_t$. In this model and without leakage, slabs with $L\ll\ell$ (here about 10 nm or less) would separate them, because there the slope is $1/k_p$ and the intercept is the contact resistance alone. Leakage spoils this: with the trial magnon conductance, slabs of 2 to 10 nm give an inverse slope of about 2.5 W/(m K) and an intercept of about $1.8\times10^{-8}$ m² K/W.

Three other effects can be examined with these numbers:

- **No common magnon temperature.** Sixteen groups of magnons, each with its own temperature and exchanging heat only with phonons in proportion to its heat capacity, give 4.37 W/(m K), a change of $-0.7$ %. With several hundred groups the value settles at 4.36 W/(m K), a change of $-0.9$ %. The sign follows from (8): requiring a common temperature restricts the trial profiles and cannot lower the minimum.
- **Varying coefficients.** All temperatures lie within 0.5 K of 300 K. If $k_p$, $k_m$ and $g$ vary no faster than $T^{\pm4}$, (8) bounds the relative change of $k_{\rm app}$ by 0.67 %.
- **Phonon mean free path.** The single-speed estimate $3k_p/(C_pv_s)$, with $v_s=4000$ m/s, is 0.5 nm, far below $\ell$, which supports Fourier's law for an average phonon. It does not describe phonons that travel much farther than the average; their effect on $k_{\rm app}$ is not estimated here.

A tenfold change of $g$, or the trial leakage at the contacts, changes $k_{\rm app}$ far more than the first two of these effects. The numerical output below gives the remaining lengths and intermediate values.

## Numbers as computed

```
phonon conductivity kp = 2.0 W/(m K)
magnon conductivity km = 40.0 W/(m K)
total conductivity kt = 42.0 W/(m K)
exchange coefficient g = 1.0e+15 W/(m^3 K)
slab length L = 200 nm
temperature = 300 K, phonon drop = 1.0 K
relaxation length ell = 43.64 nm
L/(2 ell) = 2.2913, tanh = 0.9798
k_app, formula = 4.3970 W/(m K)
k_app, network = 4.3970 W/(m K)
k_app/kt = 0.1047
heat flux = 2.199e+07 W/m^2
hot end: Tp = +0.5000 K, Tm = +0.0300 K from middle
k_app, heat shared as km:kp at ends = 42.000 W/(m K)
phonon probes 100 nm apart: k = 7.071 W/(m K)
magnon thermometers: k = 73.38 W/(m K)
short-slab coefficient = 0.08326 (1/12 = 0.08333)
extra resistance per end R = 2.078e-08 m^2 K/W
length for 90 % of kt = 15712 nm = 360.0 ell
  L = 20 nm: k_app = 2.033 W/(m K)
  L = 50 nm: k_app = 2.203 W/(m K)
  L = 100 nm: k_app = 2.754 W/(m K)
  L = 200 nm: k_app = 4.397 W/(m K)
  L = 500 nm: k_app = 9.351 W/(m K)
  L = 1000 nm: k_app = 15.296 W/(m K)
  L = 10000 nm: k_app = 35.760 W/(m K)
  g times 0.1: k_app = 2.320 W/(m K)
  g times 1.0: k_app = 4.397 W/(m K)
  g times 10.0: k_app = 11.169 W/(m K)
magnon gap = 35 meV, top = 200 meV
rung spacing = 0.39 nm
ladders per area = 2.7 nm^-2
band integral = 3.5745 (no unit)
magnon mean free path = 24.0 nm
magnon heat capacity Cm = 4.158e+04 J/(m^3 K)
mean magnon speed = 4.007e+04 m/s
magnon collision time = 0.599 ps
exchange relaxation time tau = 41.0 ps
phonon heat capacity Cp = 3.0e+06 J/(m^3 K)
sound speed = 4000 m/s
phonon mean free path, grey = 0.50 nm
k_app, two-stream magnons = 4.3970 W/(m K)
k_app, 16 separate magnon groups = 4.367 W/(m K)
phonon contact conductance = 1.0e+08 W/(m^2 K)
k with both contacts included = 3.054 W/(m K)
trial magnon contact conductance = 1.0e+07 W/(m^2 K)
k_app with magnon leak = 5.657 W/(m K)
share of heat entering magnons = 23.7 %
bound, coefficients up to T^(+-4): 0.67 %
```
